# Interface polarisation charge from a superlattice potential by double macroscopic averaging

## Result

A GaN/AlN superlattice is periodic along $z$, the [0001] axis. Its electrostatic potential, averaged over planes normal to $z$, is $V(z)$. Let $a_w$ and $a_b$ be the periods of $V$ inside the GaN well and the AlN barrier, each half the wurtzite constant $c$ of its layer. Average $V$ over a box of width $a_w$, then average the result over a box of width $a_b$. If the layers hold no free charge, then farther than $(a_w+a_b)/2$ from an interface and from any cells it disturbs, the averaged potential is a straight line in each layer,

$$\bar V(z)=\text{const}-F_i z,\qquad i=w,b .$$

The two fitted fields give two different charges at the interface where AlN follows GaN along $+z$:

$$\sigma_{\rm tot}=\varepsilon_0(F_b-F_w),\qquad
\sigma_P=\varepsilon_0(\varepsilon_bF_b-\varepsilon_wF_w).$$

The first is the screened charge, which the potential alone determines. The second is the zero-field polarisation charge, which also needs the relative permittivities $\varepsilon_w,\varepsilon_b$. If the windows are wrong by small relative amounts $\delta_1,\delta_2$ with respect to a layer's period, a fraction of about $\delta_1\delta_2$ of that layer's oscillation survives. This barely affects a line fitted over many periods, but it can ruin a field read off at a point.

Fields are positive along $+z$, and $V$ is in volts. A code that returns the potential energy of an electron gives $-eV$, which must be divided by $-e$ first.

## Why each layer contains a straight line

Assume that there is no free charge and that each layer consists of identical neutral cells of length $a$, with no charge crossing the cell edges. Let $D$ be $\varepsilon_0$ times the microscopic field at a cell edge. Gauss's law inside a cell, with $z$ measured from its left edge, reads

$$\varepsilon_0E(z)=D+\int_0^z\rho(z')\,dz' .$$

At $z=a$ the integral vanishes by neutrality, so $D$ is the same at every edge of the superlattice. Averaging over the cell and exchanging the order of integration gives

$$\varepsilon_0F=D+\frac1a\int_0^a(a-z')\rho(z')\,dz'
=D-\frac1a\int_0^a z'\rho(z')\,dz'=D-P .$$

The term with $a$ dropped out by neutrality, and $P$ is the cell's dipole per unit volume. Identical cells have the same $P$, hence the same mean field $F$. The microscopic field in a layer is therefore $F$ plus a periodic part of zero mean, and $V$ is $-Fz$ plus a periodic function.

Let the response be linear, $P=P_0+\varepsilon_0(\varepsilon-1)F$. Then $D=\varepsilon_0\varepsilon F+P_0$, and equating $D$ in the two layers gives

$$P_{0w}-P_{0b}=\varepsilon_0(\varepsilon_bF_b-\varepsilon_wF_w)=\sigma_P .$$

The dipole $P_0$ depends on how the crystal is cut into neutral cells. Only the difference, for a cutting that matches the actual termination of the layers, has meaning here. At the other interface the sign is reversed.

In a real crystal the electron density is finite at the cell edges. The dipole of a cut cell is then no longer the polarisation, and the microscopic field at the cell edges can differ between the layers. The crystal must instead be built from neutral units that overlap, such as ions with their Wannier functions. With $P$ as the dipole density of these units, $D=\varepsilon_0F+P$ is again the same in both layers, and the formulas for the two charges are unchanged.

If no voltage is applied across a supercell, $F_wL_w+F_bL_b=0$, where $L_w,L_b$ are the layer thicknesses. Substituting $F_b=-F_wL_w/L_b$ gives

$$F_w=-\frac{\sigma_PL_b}{\varepsilon_0(\varepsilon_wL_b+\varepsilon_bL_w)} .$$

This predicts the fields from a known charge. The recovery formula for $\sigma_P$ does not need the zero-voltage condition.

## What the two windows do

A centred box of width $w$ maps $z$ to itself, since the average of $z+s$ over $-w/2<s<w/2$ is $z$. The slope of a straight line is thus unchanged by any symmetric window. A harmonic is multiplied by

$$\frac1w\int_{-w/2}^{w/2}e^{iks}ds=\frac{\sin(kw/2)}{kw/2}.$$

Two boxes multiply it by

$$S(k)=\frac{\sin(kw_1/2)}{kw_1/2}\,\frac{\sin(kw_2/2)}{kw_2/2}.$$

In a layer of period $a$ the harmonics are $k_n=2\pi n/a$. A box with $w=a$ gives $\sin(n\pi)=0$ for every $n$, so one box silences GaN and the other AlN. Together they act as a trapezoidal kernel of half-width $H=(w_1+w_2)/2$, which sets the distance to be kept from an interface.

The averaged charge obeys $\varepsilon_0\,d\bar E/dz=\bar\rho$. Integrating from the interior of the well to the interior of the barrier gives

$$\int\bar\rho\,dz=\varepsilon_0(F_b-F_w)=\sigma_{\rm tot}.$$

Without averaging, the integral is $\varepsilon_0$ times a difference of microscopic fields and depends on where it ends within a cell.

## The algorithm

1. Take the discrete Fourier transform of $V$ sampled over one supercell. If a voltage is applied, $V$ is not periodic: subtract the linear ramp first and add it back after step 2.
2. Multiply each coefficient by $S(k)$ with $w_1=a_w$, $w_2=a_b$.
3. In each layer, leave out at least $H$ plus the width of any disturbed interface region, and fit a line by least squares. The field is minus its slope.
4. Form $\sigma_{\rm tot}$ and $\sigma_P$. Use permittivities that match the calculation: static ones if the ions have relaxed in the field, electronic ones if they are frozen.

## Error from mismatched windows

Set $w=a(1+\delta)$. For harmonic $n$,

$$\frac{\sin(n\pi+n\pi\delta)}{n\pi(1+\delta)}
=(-1)^n\frac{\sin(n\pi\delta)}{n\pi(1+\delta)}\approx(-1)^n\delta
\qquad(n|\delta|\ll1).$$

In the product of two windows the signs cancel, leaving $S\approx\delta_1\delta_2$ for all such $n$. The surviving ripple is then a reduced copy of the original oscillation.

To find its effect on a fit of length $\ell$, let $x$ be the distance from the middle of the fit region. The least-squares slope is $\int xV\,dx/\int x^2dx$, and $\int x^2dx=\ell^3/12$. An even ripple contributes nothing. An odd one, $B\sin kx$, contributes, after integration by parts,

$$\Delta(\text{slope})=\frac{12B}{\ell^3}
\left[\frac{2\sin(k\ell/2)}{k^2}-\frac{\ell\cos(k\ell/2)}{k}\right].$$

Over a whole number of periods the sine vanishes and the cosine is $\pm1$, so the field error has magnitude

$$|\Delta F|=\frac{12|B|}{k\ell^2}.$$

The pointwise field of the same ripple has amplitude $k|B|$. The fit reduces it by $12/(k\ell)^2$, which for eight periods, $k\ell=16\pi$, is about $1/210$. A half-odd number of periods removes the cosine term for the first harmonic, but not for the second.

## Worked example

The potential comes from a synthetic microscopic model, not from a first-principles calculation. Its parameters are rough round values in the GaN/AlN regime:

- periods 0.260 and 0.250 nm, with 12 bilayers of each material, so $L_w=3.12$ nm and $L_b=3.00$ nm;
- permittivities 10 and 9;
- $P_{0w}=-3$ and $P_{0b}=-13$ µC/cm², so the charge to be recovered is 10 µC/cm².

Each bilayer holds a cation sheet of $+3e$, an anion sheet of $+5e$ and an electron sheet of $-8e$ per in-plane cell. With an in-plane lattice constant of 0.316 nm, the electron sheet carries 1482 µC/cm². The core sheets are 0.065 nm apart, with their charge centroid at the middle of the cell. All sheets have raised-cosine profiles, of half-width 0.04 nm for the cores and 0.12 nm for the electrons. The electron sheet moves until the cell dipole equals the linear response to the cell's mean field. This was solved by iteration, with Poisson's equation in Fourier form.

The resulting shifts are 1.34 pm in GaN and 1.47 pm in AlN. The potential, by contrast, spans 9.5 V, with first-harmonic amplitudes of 3.02 and 3.05 V. The wanted signal comes from picometre displacements beneath a large atomic oscillation.

The potential was sampled at 1224 points, 0.005 nm apart. Two cells were left out at each end of a layer, so each fit covers eight periods. Matched windows give

$$F_w=-5.834,\qquad F_b=6.067\ \text{MV/cm}.$$

The closed formula agrees:

$$F_w=-\frac{0.100\times3.00}{8.854\times10^{-12}\,(10\times3.00+9\times3.12)}
=-5.83\times10^8\ \text{V/m}.$$

The charges follow:

$$\sigma_{\rm tot}=8.854\times10^{-12}\times11.901\times10^8
=0.01054\ \text{C/m}^2=1.054\ \text{µC/cm}^2,$$

$$\sigma_P=8.854\times10^{-12}\,(9\times6.067+10\times5.834)\times10^8
=0.1000\ \text{C/m}^2 .$$

This is 10.00 µC/cm², or $6.24\times10^{13}\,e$/cm². Dielectric response hides almost nine tenths of it from the potential. A grid four times coarser moves $\sigma_P$ by about $10^{-4}$ µC/cm², with a sign that depends on the grid origin.

Integrating the averaged charge density from mid-well to mid-barrier also gives 1.054 µC/cm². The unaveraged density gives anything from $-161$ to $+173$ µC/cm² as the endpoint moves through one cell.

## Reading the window errors

In the table the ripple is half its peak-to-peak value. "Local" is the largest pointwise field error in either layer. The last column is the relative error of $\sigma_P$ with the fit regions centred in the layers, then shifted by a quarter of a cell. Percentages in the first column stretch or shrink both matched windows.

| Windows | Ripple GaN; AlN (mV) | Local (MV/cm) | $\sigma_P$ error (%) |
|---|---:|---:|---:|
| none | 3895; 3900 | 1911 | −0.02; −1.89 |
| $a_w$ only | 0; 149 | 72 | −0.74; −0.94 |
| matched | 0; 0 | 0 | 0; 0 |
| 0.255 nm twice | 1.5; 1.5 | 0.73 | 0.000; −0.001 |
| +5% | 1.7; 14.8 | 6.9 | 0.03; 0.11 |
| −5% | 18.4; 2.5 | 8.5 | −0.04; −0.15 |
| +10% | 18.0; 38.8 | 16 | 0.05; 0.18 |
| −40% | 824; 730 | 197 | −0.45; −1.33 |

**Two equal windows.** A mean length of 0.255 nm is wrong by $-1.9\%$ for GaN and $+2.0\%$ for AlN. The product law predicts a GaN ripple of $0.0192^2\times3895=1.4$ mV, against 1.5 mV found. Because the two periods are close, this compromise serves almost as well as the matched pair for the fitted charge. A field read off at a point can still be wrong by 0.73 MV/cm, about 12% of the layer field.

**Stretching and shrinking differ.** At $-5\%$ the windows are 0.247 and 0.2375 nm. Relative to GaN these are errors of $-5.0\%$ and $-8.7\%$, with product 0.0043; the full first-harmonic factor is 0.0049. At $+5\%$ the second window is 0.2625 nm, within 1% of the GaN period, so the GaN ripple nearly vanishes while the AlN ripple grows. A small ripple in one layer therefore does not show that both windows are right.

**Local fields fail first.** At $-5\%$ the worst local field error, 8.5 MV/cm, exceeds the layer field itself. Yet $\sigma_P$ is wrong by at most 0.15% for the two fit positions. The slope formula explains the size. With $k=24.17$ nm$^{-1}$ and $\ell=2.08$ nm, the unfiltered first harmonic could change the GaN field by up to

$$\frac{12\times3.022}{24.17\times2.08^2}=0.347\ \text{V/nm}=3.47\ \text{MV/cm}.$$

The windows multiply this by 0.0049, leaving 0.017 MV/cm. Times $\varepsilon_0\varepsilon_w$, that is 0.015 µC/cm², or 0.15% of $\sigma_P$. This estimate fixes the size only: it leaves out the higher harmonics and the AlN term, which is about an eighth as large and of opposite sign.

**A small charge error can hide large field errors.** At both fit positions in the table, the unfiltered fit gives $\sigma_P$ within 2%. The same estimate for AlN, with $k=25.13$ nm$^{-1}$ and $\ell=2.00$ nm, is 3.64 MV/cm. Both layers have nearly the same atomic pattern, and both fits start at the same point of a cell, so the errors share a sign. In the shifted regions that sign is positive: $V$ peaks near the cell centres, so its oscillation rises through the middle of the region ($B>0$), and with $\cos(k\ell/2)=1$ the slope error is negative. With the full first-harmonic amplitude in both layers, the charge error is

$$\varepsilon_0(9\times3.64-10\times3.47)\ \text{MV/cm}\approx-0.17\ \text{µC/cm}^2,$$

or $-1.7\%$, close to the $-1.89\%$ found for the shifted regions. By this first-harmonic estimate, each field could be wrong by some 60% while the charge looks good. The cancellation depends on similar layers and equal fit phases. It is lost when $a_w$ alone is used, since then one layer is clean and the other is not. The AlN ripple is then 26 times smaller than without windows, yet the charge error in the shifted regions is only halved.

## Windows that are too wide

Windows of $4a_w$ and $4a_b$ also remove all bulk ripple, but $H$ grows to 1.02 nm. With two cells still left out at each end, the interfaces reach into the fit, and $\sigma_P$ is wrong by $-1.37\%$.

This bias can be estimated. Write $x=-\tfrac12\,d(\ell^2/4-x^2)/dx$ in the slope integral and integrate by parts. The boundary term vanishes, and the fitted field is a weighted mean of the local averaged field:

$$F_{\rm fit}=\frac6{\ell^3}\int_{-\ell/2}^{\ell/2}
\left(\frac{\ell^2}{4}-x^2\right)\bar E(x)\,dx .$$

Let $t$ be the distance from one end of the region, so that the bracket is $t(\ell-t)$. Let $T$ be the depth to which the kernel carries the interface into the region. Treat the interface as a charged sheet with field jump $\Delta F$. The fraction of the trapezoidal kernel beyond it is $(T-t)^2/(2w_1w_2)$, from the kernel's linear flank. The two ends together give

$$\delta F=\frac{6\,\Delta F}{w_1w_2\ell^3}\int_0^T t(\ell-t)(T-t)^2dt
=\frac{6\,\Delta F}{w_1w_2\ell^3}\left(\frac{\ell T^4}{12}-\frac{T^5}{30}\right).$$

For GaN, $T=1.02-0.52=0.50$ nm and $\Delta F=+11.90$ MV/cm, so $\delta F=+0.075$ MV/cm. For AlN, $T=0.52$ nm and the jump has the opposite sign, so $\delta F=-0.094$ MV/cm. The charge error is $-\varepsilon_0(9\times0.094+10\times0.075)$ MV/cm, or $-1.4\%$ of $\sigma_P$. Here the two errors add. Leaving out 4.5 cells at each end, more than $H$ in both layers, brings the error below 0.0001%.

## Physical limits of the example

**Permittivity.** If both permittivities are wrong by $\Delta\varepsilon$, the charge changes by $\Delta\varepsilon\,\sigma_{\rm tot}$. One source is field-induced strain. A layer free to stretch along $z$ has strain $e_{33}F/C_{33}$, which adds $e_{33}^2F/C_{33}$ to the polarisation. With rough values $e_{33}=1$ C/m² and $C_{33}=400$ GPa for both layers, $\Delta\varepsilon=0.28$. If the permittivities do not already include this response, $\sigma_P$ rises by 3%, or by about 4% with the more realistic $e_{33}=0.7$ and 1.5 C/m² for GaN and AlN. The strains are only 0.1 to 0.25%, and windows wrong by that much change $\sigma_P$ negligibly. In this example the permittivity matters far more than the fine tuning of the windows.

**Geometry.** A thirteenth GaN bilayer lowers the magnitude of the GaN field from 5.83 to 5.61 MV/cm. Giving one bilayer on each side of every interface the mean $P_0$ and permittivity changes it to 5.80 MV/cm. The recovered $\sigma_P$ remains 10.00 µC/cm² in both cases, because $D$ is still uniform and the layer interiors keep their properties.

**Carriers and breakdown.** The GaN layer drops $0.5834\ \text{V/nm}\times3.12\ \text{nm}=1.82$ V. With a rough gap of 3.4 eV, 1.58 eV remains between the electron edge at one side and the hole edge at the other. Treating each as a two-dimensional band and setting electron and hole densities equal gives

$$n=\frac{\sqrt{m_em_h}\,k_BT}{\pi\hbar^2}\,e^{-E_{\rm left}/2k_BT}.$$

For rough masses of 0.2 and 1.5 free-electron masses, $n$ is about 0.3 cm$^{-2}$ at 300 K and $3\times10^6$ cm$^{-2}$ at 600 K, with the gap held fixed and confinement neglected. Both are negligible beside $\sigma_{\rm tot}/e=6.6\times10^{12}$ cm$^{-2}$.

The field is about twice a rough bulk breakdown field of 3 MV/cm. However, a carrier that starts at a band edge inside the well gains less than the gap energy on crossing it, too little for impact ionisation, and the remaining gap leaves no final state for interband tunnelling across the well. Carriers that enter from the barrier also gain the band offset, and this argument does not cover them. At this same field, which requires the barriers to thicken in proportion, the two band edges would meet in a well of 5.8 nm. Confinement keeps a gap open at that width, so it closes only in a thicker well, where the assumption of no free charge fails. If the barriers stay at 3 nm, the field falls as the well thickens, and by the closed formula the band edges meet only at about 31 nm, with confinement neglected. This width is very sensitive to the rough inputs, because the voltage drop approaches the limit $\sigma_PL_b/(\varepsilon_0\varepsilon_b)=3.76$ V, barely above the gap. A gap of 3.3 or 3.5 eV gives 24 or 44 nm, and for $\sigma_P=9$ µC/cm² the edges never meet.

**Real structures.** A polarisation difference near 10 µC/cm² and fields of several MV/cm are typical in size for thin GaN/AlN layers; the exact values depend on strain and thickness. Doping or contacts can break the assumption of no free charge. If a free sheet charge $\sigma_f$ lies at the interface, $D_b-D_w=\sigma_f$, and the recovery formula returns $\sigma_P+\sigma_f$. An electron sheet of $10^{13}$ cm$^{-2}$ exactly at the interface contributes $-1.6$ µC/cm², which would lower the present result by 16%. A real electron gas spreads into the well. Where it reaches the fit region, the averaged potential is curved and the formula returns only part of the free charge. This charge must be counted separately before the remainder is called polarisation charge.
